**Excess charge per surface atom on Au(111)**

The program tests $N=\sqrt3\,a^2C\,\Delta E/(4e)$, where $N$ is the number of excess electrons per top-layer atom, $a$ the cubic lattice constant, $C$ the integral capacitance per true area, $\Delta E$ the size of the polarisation to the negative side of zero charge, and $e$ the elementary charge. For 20 µF/cm² and 1 V it gives $N=0.090$. It asserts that the surface density and $N$ agree within 0.3 % with a count of atoms in an explicit (111) plane. It also asserts that the diffuse-layer charge laws for point and finite ions agree with numerical solutions of their differential equations, and that integrating the differential capacitance recovers the stored charge. The free-electron screening length is compared with a finite-difference density of states, and a nonlinear screening solution puts less than 5 % of the charge below the top layer; the output shows 1.75 %. A diffuse layer of point ions in series with a 20 µF/cm² compact layer lowers $N$ by 11.6 %. The remaining output sizes the effects of reconstruction, roughness, the compact-layer field and leakage current from rough or chosen inputs.

## Check in Python

```python
"""
Result under test: a Au(111) electrode polarised by dE from its potential of
zero charge (pzc) carries N = sqrt(3) a^2 C dE / (4 e) excess electrons per
top-layer atom (about one tenth for 20 uF/cm2 and 1 V).
a: cubic lattice constant; C: integral capacitance per true area;
e: elementary charge; dE: magnitude of the polarisation, negative side.
Further models size the diffuse ionic layer, screening in the metal,
surface reconstruction, roughness and electrode reactions.
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

e, eps0, kB = const.e, const.epsilon_0, const.k
hbar, m_e, N_A = const.hbar, const.m_e, const.N_A

# Inputs; material values are rough typical ones
a = 0.408e-9
C = 0.20                 # F/m2, equal to 20 uF/cm2
dE = 1.0                 # V
T = 298.15               # K
salt = 100.0             # mol/m3, equal to 0.1 mol/L
eps_water = 78.5
eps_compact = 6.0
ion_diameter = 0.6e-9
pzc = 0.5                # V against the standard hydrogen electrode
roughness = 1.1
leak = 1e-2              # A/m2, equal to 1 uA/cm2

# Main estimate
sigma = C * dE
electron_density = sigma / e
atom_density = 4 / (np.sqrt(3) * a**2)
N = np.sqrt(3) * a**2 * C * dE / (4 * e)
spacing = a / np.sqrt(3)

# Count atoms of an explicit fcc (111) plane, coordinates in units of a/2
disc = 100 * np.sqrt(2)
i, j = np.meshgrid(np.arange(-150, 151), np.arange(-150, 151))
k = -i - j
atoms_counted = int(np.sum(i**2 + j**2 + k**2 <= disc**2))
disc_area = np.pi * (disc * a / 2)**2
counted_density = atoms_counted / disc_area
N_counted = (sigma * disc_area / e) / atoms_counted
assert abs(counted_density / atom_density - 1) < 3e-3  # ragged disc edge
assert abs(N_counted / N - 1) < 3e-3
assert abs(4 / a**3 * spacing / atom_density - 1) < 1e-12
assert abs(N - 0.1) < 0.02

# Diffuse ionic layer in series with a compact layer of capacitance C
thermal_V = kB * T / e
eps_w = eps_water * eps0
n_salt = salt * N_A
debye = np.sqrt(eps_w * kB * T / (2 * n_salt * e**2))
charge_scale = eps_w * thermal_V / debye
packing = 2 * n_salt * ion_diameter**3


def wall_slope(u, nu):
    """Dimensionless field at the wall; nu = 0 means point ions."""
    if nu == 0:
        return 2 * np.sinh(u / 2)
    return np.sqrt(2 / nu * np.log1p(2 * nu * np.sinh(u / 2)**2))


def diffuse_drop(potential, nu):
    """Diffuse-layer drop in units of kT/e at a given total potential."""
    def mismatch(u):
        return (charge_scale * wall_slope(u, nu)
                - C * (potential - u * thermal_V))
    return brentq(mismatch, 0, potential / thermal_V, xtol=1e-12)


def wall_slope_numerical(u_wall, nu):
    """Wall field from a direct solution of the ionic equation."""
    def equation(x, y):
        u = y[0]
        return np.vstack((y[1], np.sinh(u) /
                          (1 + 2 * nu * np.sinh(u / 2)**2)))

    def ends(left, right):
        return np.array([left[0] - u_wall, right[0]])
    x = 15 * np.linspace(0, 1, 400)**2
    guess = np.vstack((u_wall * np.exp(-x), -u_wall * np.exp(-x)))
    found = solve_bvp(equation, ends, x, guess, tol=1e-7, max_nodes=50000)
    assert found.success
    return -found.sol(0.0)[1]


u_point = diffuse_drop(dE, 0)
u_sized = diffuse_drop(dE, packing)
for u, nu in ((u_point, 0), (u_sized, packing)):
    assert abs(wall_slope_numerical(u, nu) / wall_slope(u, nu) - 1) < 1e-4
sigma_point = charge_scale * wall_slope(u_point, 0)
sigma_sized = charge_scale * wall_slope(u_sized, packing)
N_point = sigma_point / e / atom_density
N_sized = sigma_sized / e / atom_density


def differential_capacitance(potential):
    """Compact and point-ion diffuse capacitances in series."""
    u = diffuse_drop(potential, 0)
    C_diffuse = eps_w / debye * np.cosh(u / 2)
    return 1 / (1 / C + 1 / C_diffuse)


sigma_integrated = quad(differential_capacitance, 0, dE, epsrel=1e-8)[0]
assert abs(sigma_integrated / sigma_point - 1) < 1e-6
C_at_pzc = 1 / (1 / C + debye / eps_w)
pzc_error = C_at_pzc * dE / sigma_point - 1

# Free-electron screening inside the metal, one electron per atom
n_metal = 4 / a**3
E_F = hbar**2 * (3 * np.pi**2 * n_metal)**(2 / 3) / (2 * m_e)
screening = np.sqrt(2 * eps0 * E_F / (3 * n_metal * e**2))


def electron_gas_density(energy):
    return (2 * m_e * energy)**1.5 / (3 * np.pi**2 * hbar**3)


step = 1e-4 * E_F
states = (electron_gas_density(E_F + step)
          - electron_gas_density(E_F - step)) / (2 * step)
assert abs(np.sqrt(eps0 / (e**2 * states)) / screening - 1) < 1e-6

surface_field = sigma * e * screening / (eps0 * E_F)
s = np.linspace(0, 20, 400)
metal = solve_bvp(
    lambda x, y: np.vstack((y[1], 2 / 3 * ((1 + y[0])**1.5 - 1))),
    lambda left, right: np.array([left[1] + surface_field, right[0]]),
    s, surface_field * np.vstack((np.exp(-s), -np.exp(-s))),
    tol=1e-8, max_nodes=50000)
assert metal.success
deeper = -metal.sol(spacing / screening)[1] / surface_field
deeper_linear = np.exp(-spacing / screening)
assert 0 < deeper < 0.05
assert abs(deeper - deeper_linear) < 0.01

# Other limits
N_reconstructed = N * 22 / 23
compact_thickness = eps_compact * eps0 / C
compact_field = sigma / (eps_compact * eps0)
electrode = pzc - dE
hydrogen_7 = -7 * np.log(10) * thermal_V
hydrogen_13 = -13 * np.log(10) * thermal_V

print(f"lattice constant (rough): {a*1e9:.3f} nm")
print(f"integral capacitance: {C*100:.1f} uF/cm2")
print(f"polarisation from pzc, magnitude: {dE:.2f} V")
print(f"elementary charge: {e:.6e} C")
print(f"stored charge density: {sigma*100:.2f} uC/cm2")
print(f"excess electrons per area: {electron_density*1e-4:.4e} 1/cm2")
print(f"neighbour distance: {a/np.sqrt(2)*1e9:.4f} nm")
print(f"area per surface atom: {1e18/atom_density:.5f} nm2")
print(f"surface atoms per area: {atom_density*1e-4:.4e} 1/cm2")
print(f"atoms counted in test disc: {atoms_counted}")
print(f"density from counting: {counted_density*1e-4:.4e} 1/cm2")
print(f"EXCESS ELECTRONS PER SURFACE ATOM: {N:.4f}")
print(f"same, from counted atoms: {N_counted:.4f}")
print(f"surface atoms per excess electron: {1/N:.2f}")
print(f"potential for one electron per atom: {dE/N:.2f} V")
for trial in (0.15, 0.30):
    print(f"electrons per atom at {trial*100:.0f} uF/cm2: "
          f"{trial*dE/e/atom_density:.4f}")
print(f"layer spacing: {spacing*1e9:.4f} nm")
print(f"free-electron Fermi energy: {E_F/e:.3f} eV")
print(f"metal screening length: {screening*1e9:.4f} nm")
print(f"charge deeper than one layer: {deeper*100:.2f} %")
print(f"same, linear screening: {deeper_linear*100:.2f} %")
print(f"temperature: {T:.2f} K")
print(f"salt concentration: {salt/1000:.2f} mol/L")
print(f"water relative permittivity (rough): {eps_water:.1f}")
print(f"Debye length: {debye*1e9:.3f} nm")
print(f"diffuse drop, point ions: {u_point*thermal_V:.4f} V")
print(f"electrons per atom, point ions in series: {N_point:.4f}")
print(f"change from diffuse layer: {(N_point/N-1)*100:.1f} %")
print(f"point-ion contact concentration: "
      f"{salt*np.exp(u_point)/1000:.2f} mol/L")
print(f"hydrated ion diameter (rough): {ion_diameter*1e9:.2f} nm")
print(f"packing limit: {1/(ion_diameter**3*N_A)/1000:.2f} mol/L")
print(f"bulk ion packing fraction: {packing:.4f}")
print(f"diffuse drop, finite ions: {u_sized*thermal_V:.4f} V")
print(f"electrons per atom, finite ions in series: {N_sized:.4f}")
print(f"series differential capacitance at pzc: "
      f"{C_at_pzc*100:.2f} uF/cm2")
print(f"charge error if pzc value is used: {pzc_error*100:.1f} %")
print(f"electrons per atom, reconstructed: {N_reconstructed:.4f}")
print(f"roughness factor (chosen): {roughness:.2f}")
print(f"electrons per atom, C per geometric area: {N/roughness:.4f}")
print(f"compact relative permittivity (rough): {eps_compact:.1f}")
print(f"compact-layer thickness: {compact_thickness*1e9:.3f} nm")
print(f"compact-layer field: {compact_field*1e-8:.1f} MV/cm")
print(f"pzc against hydrogen standard (rough): {pzc:.2f} V")
print(f"electrode against hydrogen standard: {electrode:.2f} V")
print(f"hydrogen equilibrium at pH 7: {hydrogen_7:.3f} V")
print(f"hydrogen equilibrium at pH 13: {hydrogen_13:.3f} V")
print(f"leakage current (chosen): {leak*100:.2f} uA/cm2")
print(f"time for leakage to equal stored charge: {sigma/leak:.1f} s")
print("done: every assertion held")
```

It prints:

```
lattice constant (rough): 0.408 nm
integral capacitance: 20.0 uF/cm2
polarisation from pzc, magnitude: 1.00 V
elementary charge: 1.602177e-19 C
stored charge density: 20.00 uC/cm2
excess electrons per area: 1.2483e+14 1/cm2
neighbour distance: 0.2885 nm
area per surface atom: 0.07208 nm2
surface atoms per area: 1.3873e+15 1/cm2
atoms counted in test disc: 36295
density from counting: 1.3881e+15 1/cm2
EXCESS ELECTRONS PER SURFACE ATOM: 0.0900
same, from counted atoms: 0.0899
surface atoms per excess electron: 11.11
potential for one electron per atom: 11.11 V
electrons per atom at 15 uF/cm2: 0.0675
electrons per atom at 30 uF/cm2: 0.1350
layer spacing: 0.2356 nm
free-electron Fermi energy: 5.520 eV
metal screening length: 0.0588 nm
charge deeper than one layer: 1.75 %
same, linear screening: 1.82 %
temperature: 298.15 K
salt concentration: 0.10 mol/L
water relative permittivity (rough): 78.5
Debye length: 0.962 nm
diffuse drop, point ions: 0.1164 V
electrons per atom, point ions in series: 0.0795
change from diffuse layer: -11.6 %
point-ion contact concentration: 9.26 mol/L
hydrated ion diameter (rough): 0.60 nm
packing limit: 7.69 mol/L
bulk ion packing fraction: 0.0260
diffuse drop, finite ions: 0.1312 V
electrons per atom, finite ions in series: 0.0782
series differential capacitance at pzc: 15.66 uF/cm2
charge error if pzc value is used: -11.4 %
electrons per atom, reconstructed: 0.0861
roughness factor (chosen): 1.10
electrons per atom, C per geometric area: 0.0818
compact relative permittivity (rough): 6.0
compact-layer thickness: 0.266 nm
compact-layer field: 37.6 MV/cm
pzc against hydrogen standard (rough): 0.50 V
electrode against hydrogen standard: -0.50 V
hydrogen equilibrium at pH 7: -0.414 V
hydrogen equilibrium at pH 13: -0.769 V
leakage current (chosen): 1.00 uA/cm2
time for leakage to equal stored charge: 20.0 s
done: every assertion held
```
